# Counting g-tensor resonance lines of a trigonal spin-half defect in silicon: test program

```python
"""Resonance lines of a trigonal spin-1/2 defect in silicon.
Result under test: with equal populations of the four <111> axes, fields along
[001], [111], [110] give 1, 2, 2 lines with weights 4; 1:3; 2:2.
H = muB B.g.S; n = unit field direction, a = defect axis,
g(n)^2 = g_perp^2 + (g_par^2 - g_perp^2)(n.a)^2.
Numerical side: diagonalized Hamiltonians and root finding for resonance fields.
Fields are in mT and frequencies/energies of spin Hamiltonians in GHz.
"""
import itertools
import numpy as np
from scipy.constants import physical_constants, h, k, e
from scipy.optimize import brentq

MU = physical_constants["Bohr magneton"][0] / h * 1e-12  # GHz per mT
G_PAR, G_PERP = 2.001, 2.009
FREQ = 9.5
WIDTH = 0.3
TEMP = 100.0
A_PAR, A_PERP = 0.420, 0.240
ABUNDANCE = 0.047
ORIENT_ENERGY = 0.1e-3   # eV
BARRIER = 0.5           # eV
ATTEMPT = 1e13          # 1/s
TILT = 1.0              # degrees

SPIN = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                 [[1, 0], [0, -1]]], dtype=complex) / 2
I2 = np.eye(2)
HYPER = np.array([[np.kron(SPIN[i], SPIN[j]) for j in range(3)]
                  for i in range(3)])


def unit(v):
    v = np.array(v, dtype=float)
    return v / np.linalg.norm(v)


def axial(par, perp, a):
    return perp * np.eye(3) + (par - perp) * np.outer(a, a)


def cubic_group():
    ops = []
    for perm in itertools.permutations(range(3)):
        for signs in itertools.product((-1, 1), repeat=3):
            ops.append(np.diag(signs) @ np.eye(3)[list(perm)])
    return ops


def distinct_tensors(g, axis, ops):
    found = {}
    for op in ops:
        rotated = op @ g @ op.T
        key = tuple(np.round(rotated.ravel(), 9) + 0.0)
        found.setdefault(key, (rotated, op @ axis))
    return list(found.values())


def zeeman(field, n, g):
    return MU * field * np.einsum("i,ijk->jk", n @ g, SPIN)


def resonance(n, g):
    def mismatch(field):
        levels = np.linalg.eigvalsh(zeeman(field, n, g))
        return levels[1] - levels[0] - FREQ
    return brentq(mismatch, 250, 450, xtol=1e-11)


def satellite(n, g, hyperfine, upper, lower):
    coupling = np.einsum("ij,ijkl->kl", hyperfine, HYPER)

    def mismatch(field):
        levels = np.linalg.eigvalsh(np.kron(zeeman(field, n, g), I2) + coupling)
        return levels[upper] - levels[lower] - FREQ
    return brentq(mismatch, 250, 450, xtol=1e-10)


def clusters(values, tolerance=1e-7):
    order = np.argsort(values)
    groups = [[int(order[0])]]
    for i in order[1:]:
        if values[i] - values[groups[-1][-1]] < tolerance:
            groups[-1].append(int(i))
        else:
            groups.append([int(i)])
    return groups


def peak_count(y):
    return int(np.sum((y[1:-1] > y[:-2]) & (y[1:-1] > y[2:])))


ops = cubic_group()
axis0 = unit([1, 1, 1])
defects = distinct_tensors(axial(G_PAR, G_PERP, axis0), axis0, ops)
assert len(ops) == 48 and len(defects) == 4

# Threefold averaging of an arbitrary, nonsymmetric g matrix makes G axial.
rng = np.random.default_rng(4)
raw = rng.normal(size=(3, 3))
c3 = np.eye(3)[[2, 0, 1]]
averaged = sum(np.linalg.matrix_power(c3, m) @ raw
               @ np.linalg.matrix_power(c3, m).T for m in range(3)) / 3
assert np.linalg.norm(averaged - averaged.T) > 1e-3
big_g = averaged @ averaged.T
par2 = axis0 @ big_g @ axis0
perp2 = (np.trace(big_g) - par2) / 2
assert np.allclose(big_g, axial(par2, perp2, axis0), atol=1e-12)

print(f"g_par = {G_PAR:.4f}, g_perp = {G_PERP:.4f}")
print(f"microwave frequency = {FREQ:.2f} GHz")
print(f"Gaussian full width = {WIDTH:.2f} mT")
print(f"temperature = {TEMP:.0f} K")
print(f"distinct trigonal g tensors = {len(defects)}")

directions = {"[001]": [0, 0, 1], "[111]": [1, 1, 1], "[110]": [1, 1, 0]}
expected = {"[001]": [4], "[111]": [3, 1], "[110]": [2, 2]}
microwave = unit([1, -1, 0])
stored = {}
for name, vector in directions.items():
    n = unit(vector)
    fields = np.array([resonance(n, g) for g, a in defects])
    cos2 = np.array([(n @ a) ** 2 for g, a in defects])
    formula_g = np.sqrt(G_PERP**2 + (G_PAR**2 - G_PERP**2) * cos2)
    measured_g = FREQ / (MU * fields)
    assert np.allclose(measured_g, formula_g, rtol=1e-10)
    assert np.isclose(np.mean(measured_g**2),
                      (G_PAR**2 + 2 * G_PERP**2) / 3, rtol=1e-10)
    groups = clusters(fields)
    assert [len(x) for x in groups] == expected[name]

    # Symmetry orbits, computed without using g values.
    keep = [op for op in ops if np.isclose(abs(n @ op @ n), 1)]
    orbits = set()
    for g, a in defects:
        orbits.add(frozenset(j for j, (_, b) in enumerate(defects)
                             if any(np.isclose(abs(b @ op @ a), 1)
                                    for op in keep)))
    assert orbits == {frozenset(x) for x in groups}

    # Field-swept areas from eigenvectors and from the closed formula.
    areas = []
    for i, (g, a) in enumerate(defects):
        _, states = np.linalg.eigh(zeeman(fields[i], n, g))
        drive = np.einsum("i,ijk->jk", microwave @ g, SPIN)
        strength = 4 * abs(states[:, 1].conj() @ drive @ states[:, 0]) ** 2
        area = strength / measured_g[i]
        c = np.cross(n, microwave)
        formula = G_PERP**2 * (G_PAR**2 + (G_PERP**2 - G_PAR**2)
                              * (c @ a) ** 2) / formula_g[i] ** 3
        assert np.isclose(area, formula, rtol=1e-9)
        areas.append(area)
    areas = np.array(areas)
    grid = np.linspace(fields.min() - 2, fields.max() + 2, 6001)
    spectrum = sum(area * np.exp(-4 * np.log(2) * ((grid - b) / WIDTH) ** 2)
                   for area, b in zip(areas, fields))
    assert peak_count(spectrum) == len(groups)
    stored[name] = (n, fields, groups, areas)
    print(f"{name}: number of lines = {len(groups)}")
    for group in groups:
        i = group[0]
        print(f"  weight {len(group)}, cos^2 = {cos2[i]:.4f}, "
              f"g = {measured_g[i]:.5f}, B = {fields[i]:.3f} mT")
    if len(groups) == 2:
        low, high = groups
        split = fields[high[0]] - fields[low[0]]
        ratio = areas[low].sum() / areas[high].sum()
        print(f"  splitting = {split:.3f} mT")
        print(f"  low-field/high-field area ratio = {ratio:.4f}")

print(f"population mean of g^2 = {(G_PAR**2 + 2*G_PERP**2)/3:.6f}")
_, b111, groups111, _ = stored["[111]"]
g_triple = FREQ / (MU * b111[groups111[0][0]])
g_single = FREQ / (MU * b111[groups111[1][0]])
recovered = np.sqrt((9 * g_triple**2 - g_single**2) / 8)
assert np.isclose(g_single, G_PAR, rtol=1e-10)
assert np.isclose(recovered, G_PERP, rtol=1e-10)
print(f"from [111] lines: g_par = {g_single:.4f}, g_perp = {recovered:.4f}")

for name, vector, count in [("[112]", [1, 1, 2], 3), ("[123]", [1, 2, 3], 4)]:
    fields = np.array([resonance(unit(vector), g) for g, a in defects])
    assert len(clusters(fields)) == count
    print(f"{name}: number of lines = {len(clusters(fields))}")

# A generic tensor with a {110} mirror plane is a lower-symmetry contrast.
mono = np.array([[2.005, 0.002, 0.001], [0.002, 2.005, 0.001],
                 [0.001, 0.001, 2.009]])
mirror = np.eye(3)[[1, 0, 2]]
assert np.allclose(mirror @ mono @ mirror.T, mono)
mono_set = distinct_tensors(mono, axis0, ops)
mono_fields = np.array([resonance(unit([0, 0, 1]), g) for g, a in mono_set])
mono_weights = sorted(len(x) for x in clusters(mono_fields))
assert len(mono_set) == 12 and mono_weights == [4, 8]
print(f"monoclinic contrast: tensors = {len(mono_set)}, "
      f"[001] weights = {mono_weights}")

# Largest splitting inside a formerly single line for a small misalignment.
for name, (n, fields, groups, areas) in stored.items():
    first = microwave
    second = np.cross(n, first)
    spread = 0.0
    for phi in np.linspace(0, 2 * np.pi, 73):
        side = np.cos(phi) * first + np.sin(phi) * second
        tilted = np.cos(np.radians(TILT)) * n + np.sin(np.radians(TILT)) * side
        moved = np.array([FREQ / (MU * np.linalg.norm(tilted @ g))
                          for g, a in defects])
        spread = max(spread, max(np.ptp(moved[x]) for x in groups))
    assert spread < WIDTH
    print(f"{name}: largest splitting for {TILT:.0f} deg tilt = {spread:.4f} mT")

# Satellites of one central silicon-29 nucleus; nuclear Zeeman term omitted.
distances = []
for n, fields, groups, areas in stored.values():
    for g, a in defects:
        hyperfine = axial(A_PAR, A_PERP, a)
        for upper, lower in [(3, 0), (2, 1)]:
            position = satellite(n, g, hyperfine, upper, lower)
            distances.append(np.min(abs(position - fields)))
assert min(distances) > WIDTH
print(f"rough hyperfine A_par = {1e3*A_PAR:.0f} MHz, "
      f"A_perp = {1e3*A_PERP:.0f} MHz")
print(f"rough silicon-29 abundance = {100*ABUNDANCE:.1f} %")
print(f"nearest satellite to a main line, three main field directions = {min(distances):.2f} mT")
print(f"each satellite/main intensity = {50*ABUNDANCE/(1-ABUNDANCE):.2f} %")

thermal = k * TEMP / e
bias = np.expm1(ORIENT_ENERGY / thermal)
polarization = np.tanh(h * FREQ * 1e9 / (2 * k * TEMP))
print(f"thermal spin polarization = {100*polarization:.3f} %")
print(f"assumed orientation energy = {1e3*ORIENT_ENERGY:.2f} meV")
print(f"resulting population-ratio change = {100*bias:.2f} %")

# Four-site exchange: equal hopping rate w to each of the other three axes.
# Frequencies and w are in units of the angular-frequency splitting.
offsets = np.array([-0.5, -0.5, 0.5, 0.5])
threshold = 1 / (4 * np.sqrt(2))
frequencies = np.linspace(-1, 1, 1601)


def exchange_spectrum(rate):
    exchange = rate * (4 * np.eye(4) - np.ones((4, 4)))
    return np.array([np.linalg.solve(1j * np.diag(w - offsets) + exchange,
                                     np.ones(4) / 4).sum().real
                     for w in frequencies])


assert peak_count(exchange_spectrum(0.9 * threshold)) == 2
assert peak_count(exchange_spectrum(1.1 * threshold)) == 1
_, b110, groups110, _ = stored["[110]"]
g_values = FREQ / (MU * b110)
delta_hz = np.ptp(g_values) * MU * np.mean(b110) * 1e9
merge_rate = np.pi * delta_hz / (2 * np.sqrt(2))
assert np.isclose(merge_rate, threshold * 2 * np.pi * delta_hz)
hop_rate = ATTEMPT * np.exp(-BARRIER / thermal)
merge_temp = BARRIER * e / (k * np.log(ATTEMPT / merge_rate))
assert hop_rate < merge_rate and merge_temp > TEMP
print(f"assumed barrier = {BARRIER:.2f} eV, attempt rate = {ATTEMPT:.1e} 1/s")
print(f"[110] frequency splitting = {delta_hz/1e6:.2f} MHz")
print(f"merging hop rate to each axis = {merge_rate:.3e} 1/s")
print(f"hop rate at {TEMP:.0f} K = {hop_rate:.2e} 1/s")
print(f"estimated merging temperature = {merge_temp:.0f} K")
print("all assertions hold")
```

Running it gives:

```
g_par = 2.0010, g_perp = 2.0090
microwave frequency = 9.50 GHz
Gaussian full width = 0.30 mT
temperature = 100 K
distinct trigonal g tensors = 4
[001]: number of lines = 1
  weight 4, cos^2 = 0.3333, g = 2.00634, B = 338.305 mT
[111]: number of lines = 2
  weight 3, cos^2 = 0.1111, g = 2.00811, B = 338.006 mT
  weight 1, cos^2 = 1.0000, g = 2.00100, B = 339.207 mT
  splitting = 1.201 mT
  low-field/high-field area ratio = 2.9788
[110]: number of lines = 2
  weight 2, cos^2 = 0.0000, g = 2.00900, B = 337.856 mT
  weight 2, cos^2 = 0.6667, g = 2.00367, B = 338.755 mT
  splitting = 0.899 mT
  low-field/high-field area ratio = 0.9921
population mean of g^2 = 4.025388
from [111] lines: g_par = 2.0010, g_perp = 2.0090
[112]: number of lines = 3
[123]: number of lines = 4
monoclinic contrast: tensors = 12, [001] weights = [4, 8]
[001]: largest splitting for 1 deg tilt = 0.0444 mT
[111]: largest splitting for 1 deg tilt = 0.0255 mT
[110]: largest splitting for 1 deg tilt = 0.0445 mT
rough hyperfine A_par = 420 MHz, A_perp = 240 MHz
rough silicon-29 abundance = 4.7 %
nearest satellite to a main line, three main field directions = 3.26 mT
each satellite/main intensity = 2.47 %
thermal spin polarization = 0.228 %
assumed orientation energy = 0.10 meV
resulting population-ratio change = 1.17 %
assumed barrier = 0.50 eV, attempt rate = 1.0e+13 1/s
[110] frequency splitting = 25.24 MHz
merging hop rate to each axis = 2.803e+07 1/s
hop rate at 100 K = 6.33e-13 1/s
estimated merging temperature = 454 K
all assertions hold
```
